# The lucky-electron probability from exponential free paths in a constant field: a program that tests the result

```python
"""Lucky-electron probability P = exp(-E/(q*lambda*F)).

Result under test: an electron starting from rest in a uniform field F, with
collision probability 1/lambda per unit path, gains at least the energy E in
one free flight with probability P.
Symbols: E energy to be gained, q elementary charge, lambda mean free path,
F field, d = E/(q F) distance needed, L length of the high-field region.
Energies are in eV, lengths in nm, fields in V/nm unless a name says otherwise.
Silicon and oxide parameters are rough typical values, but the ionization
parameters are only illustrative. The value of lambda is of the kind fitted to
the lucky-electron formula; the runs with phonon losses assume that it is also
the distance between phonon collisions, and their results depend strongly on it.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

BARRIER = 3.1
MEAN_PATH = 9.0
FIELD_MV_CM = 0.4
FIELD = FIELD_MV_CM * 0.1
REGION = 100.0
TEMPERATURE = 300.0
HOT_TEMPERATURE = 398.0
PHONON = 0.063
ION_THRESHOLD = 1.2
ION_PATH = 50.0
BAND_MASS = 0.26
FIELD_DECAY = 100.0
OXIDE_FIELD = 0.1
OXIDE_OPTICAL_PERMITTIVITY = 2.1
OXIDE_MASS = 0.5
MASS_LONG, MASS_TRANS = 0.92, 0.19
LATTICE = 0.543

q, hbar, m0 = const.e, const.hbar, const.m_e
K_BOLTZMANN_EV = const.k / const.e
rng = np.random.default_rng(20)


def lucky(energy, path=MEAN_PATH, field=FIELD):
    return np.exp(-energy / (path * field))


def phonon_number(temperature):
    return 1.0 / np.expm1(PHONON / (K_BOLTZMANN_EV * temperature))


def check_fraction(fraction, expected, count):
    """Sampled fraction must agree within 4.5 binomial standard errors."""
    error = np.sqrt(expected * (1 - expected) / count)
    assert abs(fraction - expected) < 4.5 * error, (fraction, expected, error)


gain = MEAN_PATH * FIELD
distance = BARRIER / FIELD
probability = lucky(BARRIER)

# Exponential free paths from independent small cells
cells = 10**6
cell_product = (1 - distance / (cells * MEAN_PATH)) ** cells
assert abs(cell_product / probability - 1) < 1e-4  # finite cell size
index = np.arange(1, 40001)
hit_chance = 1e-3
cell_mean = np.sum(index * hit_chance * (1 - hit_chance) ** (index - 1))
assert abs(cell_mean * hit_chance - 1) < 1e-6


def expected_collisions(start, end, nonparabolicity):
    """Integral of v dt / lambda for K(1 + a K) = p^2/(2m), dp/dt = qF."""
    mass = BAND_MASS * m0

    def momentum(energy):
        return np.sqrt(2 * mass * q * energy * (1 + nonparabolicity * energy))

    def speed(p):
        g = p * p / (2 * mass * q)
        energy = 2 * g / (1 + np.sqrt(1 + 4 * nonparabolicity * g))
        return p / mass / (1 + 2 * nonparabolicity * energy)

    force = q * FIELD * 1e9
    t0, t1 = momentum(start) / force, momentum(end) / force
    integral = quad(lambda u: speed(force * (t0 + u * (t1 - t0))), 0, 1)[0]
    return integral * (t1 - t0) / (MEAN_PATH * 1e-9), t1


thermal = 1.5 * K_BOLTZMANN_EV * TEMPERATURE
for shape in (0.0, 0.5):
    for start in (0.0, thermal):
        number, _ = expected_collisions(start, BARRIER, shape)
        assert abs(number - (BARRIER - start) / gain) < 1e-7
flight_time = expected_collisions(0.0, BARRIER, 0.0)[1]

# Constant collision time with the same mean flight distance
constant_time = np.exp(-np.sqrt(2 * distance / MEAN_PATH))
samples = 10**6
flight_distance = MEAN_PATH * rng.exponential(1.0, samples) ** 2 / 2
assert abs(flight_distance.mean() / MEAN_PATH - 1) < 0.015  # sampling noise
check_fraction(np.mean(flight_distance >= distance), constant_time, samples)


def simulate(barrier_ev, length_nm, count, phonon_ev=None, ion_path=np.inf):
    """Fraction of electrons, released at rest, that reach the barrier energy
    before leaving the region. Units: lambda, q*F*lambda, mass = 1.
    phonon_ev=None: each collision stops the electron. Otherwise a collision
    emits or absorbs one phonon and makes the direction random; an emission
    that the energy does not allow becomes an elastic collision.
    Ionization above threshold stops the electron."""
    barrier, length = barrier_ev / gain, length_nm / MEAN_PATH
    ratio, threshold = MEAN_PATH / ion_path, ION_THRESHOLD / gain
    top_rate = np.sqrt(2 * barrier) * (1 + ratio)
    n = phonon_number(TEMPERATURE)
    absorb_share = n / (2 * n + 1)
    x, vx, vt2 = np.zeros(count), np.zeros(count), np.zeros(count)
    hits = 0
    while x.size:
        t = rng.exponential(1 / top_rate, x.size)
        k0 = (vx**2 + vt2) / 2
        x_new = x + vx * t + t**2 / 2
        k_top = np.maximum(k0, k0 + np.minimum(x_new, length) - x)
        hit = k_top >= barrier
        hits += np.count_nonzero(hit)
        keep = ~hit & (x_new < length)
        x, vx, vt2 = x_new[keep], (vx + t)[keep], vt2[keep]
        k = (vx**2 + vt2) / 2
        speed = np.sqrt(2 * k)
        draw = rng.random(x.size) * top_rate
        scatter = draw < speed
        ionize = ~scatter & (draw < speed * (1 + ratio)) & (k > threshold)
        if phonon_ev is None:
            k_after = np.zeros(x.size)
        else:
            step = phonon_ev / gain
            absorb = rng.random(x.size) < absorb_share
            k_after = np.where(absorb, k + step,
                               np.where(k >= step, k - step, k))
            k_after[ionize] = 0.0
        changed = scatter | ionize
        mu = rng.uniform(-1, 1, x.size)
        vx = np.where(changed, np.sqrt(2 * k_after) * mu, vx)
        vt2 = np.where(changed, 2 * k_after * (1 - mu**2), vt2)
    return hits / count


# One flight only: the region is just long enough for a start at its edge
margin = 1 + 1e-9
test_energy, test_count = 1.2, 100000
one_flight = simulate(test_energy, test_energy / FIELD * margin, test_count)
check_fraction(one_flight, lucky(test_energy), test_count)

# Same with ionization as a second way to end the flight
ion_energy, ion_count = 2.0, 200000
ion_formula = lucky(ion_energy) * np.exp(
    -(ion_energy - ION_THRESHOLD) / (FIELD * ION_PATH))
ion_sampled = simulate(ion_energy, ion_energy / FIELD * margin, ion_count,
                       ion_path=ION_PATH)
check_fraction(ion_sampled, ion_formula, ion_count)
ion_factor = np.exp(-(BARRIER - ION_THRESHOLD) / (FIELD * ION_PATH))

# Transit of the whole region when every collision stops the electron
assert distance <= REGION < 2 * distance
transit = probability * (1 + (REGION - distance) / MEAN_PATH)
transit_count = 300000
transit_sampled = simulate(BARRIER, REGION, transit_count)
check_fraction(transit_sampled, transit, transit_count)

# Energy kept in collisions; elastic collisions must let every electron succeed
assert simulate(1.2, 1.01 * 1.2 / FIELD, 2000, phonon_ev=0.0) == 1.0
soft_count = 100000
soft = simulate(BARRIER, REGION, soft_count, phonon_ev=PHONON)
soft_ion = simulate(BARRIER, REGION, soft_count, phonon_ev=PHONON,
                    ion_path=ION_PATH)
soft_error = np.sqrt(soft * (1 - soft) / soft_count)
soft_ion_error = np.sqrt(soft_ion * (1 - soft_ion) / soft_count)
assert soft - transit > 5 * soft_error
assert soft - soft_ion > 5 * soft_error

# Field decaying upstream from its peak
decay_distance = -FIELD_DECAY * np.log(1 - BARRIER / (FIELD * FIELD_DECAY))
root = brentq(lambda s: quad(lambda y: FIELD * np.exp(-y / FIELD_DECAY),
                             0, s)[0] - BARRIER, 1, 1000)
assert abs(root - decay_distance) < 1e-6
decay_probability = np.exp(-decay_distance / MEAN_PATH)

# Mean free path at the hot operating temperature
hot_path = MEAN_PATH * (2 * phonon_number(TEMPERATURE) + 1) / (
    2 * phonon_number(HOT_TEMPERATURE) + 1)
hot_probability = lucky(BARRIER, path=hot_path)

# Image-force lowering of the oxide barrier, with the silicon treated as a
# perfect conductor; its finite permittivity makes the lowering smaller
permittivity = OXIDE_OPTICAL_PERMITTIVITY * const.epsilon_0
lowering = np.sqrt(q * OXIDE_FIELD * 1e9 / (4 * np.pi * permittivity))
image = q / (16 * np.pi * permittivity) * 1e9
numeric = minimize_scalar(lambda s: image / s + OXIDE_FIELD * s,
                          bounds=(0.1, 20), method="bounded").fun
assert abs(numeric - lowering) < 1e-6

# WKB tunnelling through the top of a triangular oxide barrier, with the
# transmission set to 1 at and above the top; reflection there is left out
# and can make the total yield smaller than P
oxide_mass = OXIDE_MASS * m0
wkb = 4 * np.sqrt(2 * oxide_mass * q) / (3 * hbar * OXIDE_FIELD * 1e9)
depth = 0.2
action = quad(lambda s: 2e-9 / hbar * np.sqrt(
    2 * oxide_mass * q * max(depth - OXIDE_FIELD * s, 0.0)),
    0, depth / OXIDE_FIELD)[0]
assert abs(action / (wkb * depth**1.5) - 1) < 1e-5
tunnel_factor = 1 + quad(lambda e: np.exp(e / gain - wkb * e**1.5) / gain,
                         0, 1)[0]

# Anisotropic valley, field along <110>, long axis in the plane along <100>
stretch = np.sqrt(2 * (MASS_LONG**2 + MASS_TRANS**2)) / (
    MASS_LONG + MASS_TRANS)
direction = np.array([1.0, 1.0]) / np.sqrt(2)
times = np.linspace(0, 1, 2001)
track = np.outer(times**2 / 2, direction / np.array([MASS_LONG, MASS_TRANS]))
track_length = np.sum(np.linalg.norm(np.diff(track, axis=0), axis=1))
assert abs(track_length / (track[-1] @ direction) - stretch) < 1e-9
aniso_factor = probability ** (stretch - 1)

wavevector = np.sqrt(2 * BAND_MASS * m0 * q * BARRIER) / hbar * 1e-9
gamma_x = 2 * np.pi / LATTICE

print(f"Barrier energy E: {BARRIER:.2f} eV")
print(f"Mean free path lambda: {MEAN_PATH:.1f} nm")
print(f"Field F: {FIELD_MV_CM:.2f} MV/cm = {FIELD:.3f} V/nm")
print(f"High-field region L: {REGION:.0f} nm")
print(f"Mean energy per flight q*lambda*F: {gain:.3f} eV")
print(f"Distance needed d: {distance:.1f} nm")
print(f"Exponent d/lambda: {distance / MEAN_PATH:.3f}")
print(f"One-flight probability P: {probability:.3e}")
print(f"Mean number of flights per success 1/P: {1 / probability:.0f}")
print(f"Flight time, parabolic mass {BAND_MASS} m0: {flight_time*1e15:.1f} fs")
for f in (0.2, 0.3, 0.5):
    print(f"P at F = {f:.1f} MV/cm: {lucky(BARRIER, field=0.1 * f):.3e}")
ratio_path = lucky(BARRIER, path=1.1 * MEAN_PATH) / probability
print(f"Factor on P for lambda 10 percent longer: {ratio_path:.2f}")
print(f"P for constant collision time: {constant_time:.3e}")
print(f"Simulated one flight to {test_energy} eV: {one_flight:.4f}")
print(f"Formula one flight to {test_energy} eV: {lucky(test_energy):.4f}")
print(f"Transit probability, formula: {transit:.3e}")
print(f"Transit probability, simulated: {transit_sampled:.3e}")
print(f"Phonon energy: {PHONON:.3f} eV at {TEMPERATURE:.0f} K")
print(f"Transit, phonon losses only: {soft:.3e} +- {soft_error:.1e}")
print(f"  ratio to stopping-collision formula: {soft / transit:.1f}")
print(f"Ionization: threshold {ION_THRESHOLD} eV, path {ION_PATH:.0f} nm")
print(f"Transit, phonons + ionization: {soft_ion:.3e} +- {soft_ion_error:.1e}")
print(f"  ratio to stopping-collision formula: {soft_ion / transit:.2f}")
print(f"Ionization factor on one-flight P: {ion_factor:.3f}")
print(f"Field decay length: {FIELD_DECAY:.0f} nm")
print(f"Total drop of decaying field: {FIELD * FIELD_DECAY:.2f} V")
print(f"Distance needed in decaying field: {decay_distance:.1f} nm")
print(f"P in decaying field: {decay_probability:.3e}")
print(f"Lambda at {HOT_TEMPERATURE:.0f} K: {hot_path:.2f} nm")
print(f"P at {HOT_TEMPERATURE:.0f} K: {hot_probability:.3e}")
print(f"Factor on P at that temperature: {hot_probability/probability:.3f}")
print(f"Thermal start energy 3kT/2: {thermal:.4f} eV")
print(f"Largest factor on P for that start energy: {np.exp(thermal / gain):.3f}")
print(f"Oxide field: {OXIDE_FIELD * 10:.1f} MV/cm")
print(f"Oxide optical permittivity: {OXIDE_OPTICAL_PERMITTIVITY} (relative)")
print(f"Image-force lowering, perfect conductor: {lowering:.3f} eV")
print(f"Factor from image force: {np.exp(lowering / gain):.2f}")
print(f"Oxide tunnelling mass: {OXIDE_MASS} m0")
print(f"WKB factor from tunnelling, no reflection: {tunnel_factor:.2f}")
print(f"Valley masses: {MASS_LONG} m0 and {MASS_TRANS} m0")
print(f"Path stretch, field along <110>: {stretch:.3f}")
print(f"Factor on P from that stretch: {aniso_factor:.3f}")
print(f"Parabolic wavevector at E: {wavevector:.2f} nm^-1")
print(f"Gamma-X distance, lattice {LATTICE} nm: {gamma_x:.2f} nm^-1")
print("verified")
```

Output:

```
Barrier energy E: 3.10 eV
Mean free path lambda: 9.0 nm
Field F: 0.40 MV/cm = 0.040 V/nm
High-field region L: 100 nm
Mean energy per flight q*lambda*F: 0.360 eV
Distance needed d: 77.5 nm
Exponent d/lambda: 8.611
One-flight probability P: 1.821e-04
Mean number of flights per success 1/P: 5492
Flight time, parabolic mass 0.26 m0: 75.7 fs
P at F = 0.2 MV/cm: 3.315e-08
P at F = 0.3 MV/cm: 1.032e-05
P at F = 0.5 MV/cm: 1.019e-03
Factor on P for lambda 10 percent longer: 2.19
P for constant collision time: 1.576e-02
Simulated one flight to 1.2 eV: 0.0357
Formula one flight to 1.2 eV: 0.0357
Transit probability, formula: 6.373e-04
Transit probability, simulated: 5.633e-04
Phonon energy: 0.063 eV at 300 K
Transit, phonon losses only: 3.850e-02 +- 6.1e-04
  ratio to stopping-collision formula: 60.4
Ionization: threshold 1.2 eV, path 50 nm
Transit, phonons + ionization: 6.960e-03 +- 2.6e-04
  ratio to stopping-collision formula: 10.92
Ionization factor on one-flight P: 0.387
Field decay length: 100 nm
Total drop of decaying field: 4.00 V
Distance needed in decaying field: 149.2 nm
P in decaying field: 6.339e-08
Lambda at 398 K: 7.78 nm
P at 398 K: 4.700e-05
Factor on P at that temperature: 0.258
Thermal start energy 3kT/2: 0.0388 eV
Largest factor on P for that start energy: 1.114
Oxide field: 1.0 MV/cm
Oxide optical permittivity: 2.1 (relative)
Image-force lowering, perfect conductor: 0.262 eV
Factor from image force: 2.07
Oxide tunnelling mass: 0.5 m0
WKB factor from tunnelling, no reflection: 1.22
Valley masses: 0.92 m0 and 0.19 m0
Path stretch, field along <110>: 1.197
Factor on P from that stretch: 0.184
Parabolic wavevector at E: 4.60 nm^-1
Gamma-X distance, lattice 0.543 nm: 11.57 nm^-1
verified
```
